# Why the Bremsstrahlung Tip Is Finite: Continuity with Rydberg Recombination: a program that tests the result

```python
"""Bremsstrahlung tip = Rydberg limit of radiative recombination (Dirac-Coulomb).

Result under test: for a bare point charge Z the spectrum dsigma/domega at zero
final kinetic energy is finite and equals lim sum_kappa sigma_RR(n,kappa) dN/dE.
Hartree units inside. P, Q: large and small radial functions; kappa: Dirac
angular number; gamma = sqrt(kappa^2-(Z/c)^2); N = n-|kappa|+gamma; T: kinetic
energy; k = omega/c: photon wave number; eta = Z/v: Sommerfeld parameter.
"""
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.special import jv, spherical_jn, lpmv, erfc

ALPHA = sc.fine_structure
C = 1.0 / ALPHA
KEV = sc.physical_constants["Hartree energy in eV"][0] / 1000.0
BARN = sc.physical_constants["Bohr radius"][0] ** 2 / 1e-28
TO_BARN_KEV = BARN / KEV
ORDER = 38
GX, GW = np.polynomial.legendre.leggauss(14)
GX, GW = (GX + 1) / 2, GW / 2
T_IN = 100.0 / KEV
P_IN = np.sqrt(T_IN * (T_IN + 2 * C**2)) / C
KF = np.array([s * a for a in range(1, 8) for s in (-1, 1)])
KI = np.array([s * a for a in range(1, 17) for s in (-1, 1)])
LMAX = 24

INNER = [0.0, 0.02]
while INNER[-1] < 3.0:
    INNER.append(INNER[-1] + min(0.4 * INNER[-1], 0.033))


def quadrature(edges):
    e = np.array(edges)
    h = np.diff(e)
    return (e[:-1, None] + h[:, None] * GX).ravel(), (h[:, None] * GW).ravel()


R, WR = quadrature(INNER)
NIN = len(R)


def window(center):
    """Smooth distant cutoff for conditionally convergent integrals."""
    return 0.5 * erfc((R - center) / 0.25)


def extend(edges, r_far, Z, T):
    edges = list(edges)
    while edges[-1] < r_far:
        r = edges[-1]
        p = np.sqrt(2 * (abs(T) + Z / r) * (1 + abs(T) / (2 * C**2)))
        edges.append(r + min(0.4 * r, 3.0 / p))
    return edges


def regular(Z, T, kap, edges):
    """Regular radial solutions by local power series, arbitrary scale."""
    kap = np.asarray(kap, float)
    T = T + np.zeros(len(kap))
    z = Z / C
    g = np.sqrt(kap**2 - z**2)
    a, b = T / C, (T + 2 * C**2) / C
    small = z / (g + abs(kap))
    P = np.where(kap < 0, 1.0, small)
    Q = np.where(kap < 0, -small, 1.0)
    r0 = edges[1]
    co = np.zeros((ORDER + 1, 2, len(kap)))
    co[0] = P, Q
    for m in range(1, ORDER + 1):
        u, v = r0 * b * co[m-1, 1], -r0 * a * co[m-1, 0]
        det = m * (m + 2 * g)
        co[m, 0] = ((g + m - kap) * u + z * v) / det
        co[m, 1] = (-z * u + (g + m + kap) * v) / det
    t = np.append(GX, 1.0)
    V = t[:, None] ** np.arange(ORDER + 1)
    val = np.tensordot(V, co, 1) * (t[:, None] ** g)[:, None, :]
    store = [val[:-1]]
    for r, r2 in zip(edges[1:-1], edges[2:]):
        h = r2 - r
        co[0] = val[-1]
        za, zb = z + a * r, z + b * r
        for m in range(ORDER):
            P, Q = co[m]
            x = zb * Q - (kap + m) * P
            y = (kap - m) * Q - za * P
            if m:
                x = x + h * b * co[m-1, 1]
                y = y - h * a * co[m-1, 0]
            f = h / (r * (m + 1))
            co[m+1, 0], co[m+1, 1] = f * x, f * y
        val = np.tensordot(V, co, 1)
        store.append(val[:-1])
    full = np.concatenate(store)
    return full[:, 0].T, full[:, 1].T, val[-1, 0], val[-1, 1]


def continuum(Z, T, kap):
    """Unit energy normalization from the amplitude at large radius."""
    p = np.sqrt(T * (T + 2 * C**2)) / C
    edges = extend(INNER, 600.0 / p, Z, T)
    P, Q, pe, qe = regular(Z, T, kap, edges)
    rf = edges[-1]
    a = T / C + Z / (C * rf)
    b = a + 2 * C
    q = kap / rf
    s = (a * pe**2 - 2 * q * pe * qe + b * qe**2) / np.sqrt(a * b - q**2)
    f = np.sqrt(1 / (np.pi * C * s))[:, None]
    return P[:, :NIN] * f, Q[:, :NIN] * f


def threshold(Z, kap, r):
    """Closed zero-energy functions with unit energy normalization."""
    kap = np.asarray(kap, float)[:, None]
    z = Z / C
    g = np.sqrt(kap**2 - z**2)
    x = np.sqrt(8 * Z * r)[None, :]
    J = jv(2 * g, x)
    neg = z**2 / (kap - g - (kap > 0)) * J - x / 2 * jv(2 * g - 1, x)
    pos = z**2 / (abs(kap) + g) * J + x / 2 * jv(2 * g + 1, x)
    return np.where(kap < 0, neg, pos) / np.sqrt(Z), np.sqrt(Z) / C * J


def bound(Z, n):
    """Unit-normalized bound functions, energies and dN/dE of shell n."""
    idx = np.array([i for i, q in enumerate(KF) if -n <= q < n])
    kap = KF[idx]
    N = n - abs(kap) + np.sqrt(kap**2 - (Z / C)**2)
    s = (Z / (C * N))**2
    root = np.sqrt(1 + s)
    T = -C**2 * s / (root * (1 + root))
    rmax = (2 * n**2 + 9 * n**(4 / 3)) / Z
    edges = extend(INNER, rmax, Z, T[0])
    r, w = quadrature(edges)
    P, Q, _, _ = regular(Z, T, kap, edges)
    P, Q = np.where(r < rmax, P, 0.0), np.where(r < rmax, Q, 0.0)
    f = 1 / np.sqrt((P**2 + Q**2) @ w)[:, None]
    return idx, P[:, :NIN] * f, Q[:, :NIN] * f, T, N**3 / Z**2 * root**3


# angular factors: photon along z, spin-raising part of alpha.epsilon
XA, WA = np.polynomial.legendre.leggauss(40)
PL = np.array([lpmv(0, L, XA) for L in range(LMAX + 1)])
THETA = {(l, m): np.sqrt((2*l + 1) / 2 * factorial(l - m) / factorial(l + m))
         * lpmv(m, l, XA) for l in range(17) for m in range(l + 1)}


def orbital(kap):
    return kap if kap > 0 else -kap - 1


def spin_part(kap, m, up):
    l = orbital(kap)
    plus = np.sqrt(max(l + m + 0.5, 0) / (2*l + 1))
    minus = np.sqrt(max(l - m + 0.5, 0) / (2*l + 1))
    if kap < 0:
        return plus if up else minus
    return -minus if up else plus


def angular(kf, ki, m):
    mu = abs(int(round(m - 0.5)))
    lf, li = orbital(kf), orbital(ki)
    if mu > lf or mu > li or abs(m - 1) > abs(ki) - 0.5:
        return np.zeros(LMAX + 1)
    c = spin_part(kf, m, True) * spin_part(ki, m - 1, False)
    return c * (PL @ (WA * THETA[lf, mu] * THETA[li, mu]))


PHASE = (-1j) ** np.arange(LMAX + 1) * (2 * np.arange(LMAX + 1) + 1)
ANG1, ANG2 = [], []
for kf_ in KF:
    ms = np.arange(-abs(kf_) + 0.5, abs(kf_))
    ANG1.append(np.array([[angular(kf_, -q, m) for m in ms] for q in KI]) * PHASE)
    ANG2.append(np.array([[angular(-kf_, q, m) for m in ms] for q in KI]) * PHASE)


def cross_section(inc, fin, omega, idx=None, center=1.3):
    """Matrix over (final kappa, incident kappa), all multipoles retained."""
    idx = np.arange(len(KF)) if idx is None else idx
    omega = omega + np.zeros(len(idx))
    out = np.zeros((len(idx), len(KI)))
    last, w = None, WR * window(center)
    for row, i in enumerate(idx):
        if omega[row] != last:
            last = omega[row]
            bes = spherical_jn(np.arange(LMAX + 1)[:, None], last / C * R) * w
        i1 = (bes * fin[0][row]) @ inc[1].T
        i2 = (bes * fin[1][row]) @ inc[0].T
        M = (np.einsum("iml,li->im", ANG1[i], i1)
             - np.einsum("iml,li->im", ANG2[i], i2))
        out[row] = np.pi**2 / P_IN**2 * 8 * last / C * (abs(M)**2).sum(1)
    return out


# independent Born calculation with Dirac matrices, units hbar=m=c=1
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
AL = np.array([np.kron([[0, 1], [1, 0]], s) for s in SIG])
BETA = np.diag([1, 1, -1, -1]).astype(complex)
E_I, P_I = 1 + T_IN / C**2, P_IN / C


def born(pf):
    """Born dsigma/domega divided by Z^2, in Hartree units."""
    ef = np.sqrt(1 + pf**2)
    om = E_I - ef
    xk, wk = np.polynomial.legendre.leggauss(24)
    xf, wf = np.polynomial.legendre.leggauss(14)
    ph = 2 * np.pi * np.arange(14) / 14
    ck, cf, ph = [q.ravel() for q in np.meshgrid(xk, xf, ph, indexing="ij")]
    wt = np.einsum("i,j,k->ijk", wk, wf, np.full(14, 2*np.pi/14)).ravel() * 2*np.pi
    sk, sf = np.sqrt(1 - ck**2), np.sqrt(1 - cf**2)
    zero = 0 * ck
    kv = om * np.stack([sk, zero, ck], 1)
    fv = pf * np.stack([sf*np.cos(ph), sf*np.sin(ph), cf], 1)
    iv = np.array([0, 0, P_I])

    def ham(v):
        return np.tensordot(v, AL, 1) + BETA
    v1, v2 = fv + kv, iv - kv
    g1 = (E_I*np.eye(4) + ham(v1)) / (E_I**2 - 1 - (v1**2).sum(1))[:, None, None]
    g2 = (ef*np.eye(4) + ham(v2)) / (ef**2 - 1 - (v2**2).sum(1))[:, None, None]
    li = (np.eye(4) + ham(iv) / E_I) / 2
    lf = (np.eye(4) + ham(fv) / ef) / 2
    tr = 0
    for pol in (np.stack([ck, zero, -sk], 1), np.stack([zero, zero + 1, zero], 1)):
        ae = np.tensordot(pol, AL, 1)
        O = ae @ g1 + g2 @ ae
        tr = tr + np.einsum("nij,nji->n", lf @ O @ li, O.conj().swapaxes(1, 2)).real
    q2 = ((v1 - iv)**2).sum(1)
    t2 = 4*np.pi*ALPHA / (2*om) * (4*np.pi*ALPHA / q2)**2 * tr / 2
    pre = E_I / P_I * 2*np.pi * om**2 * pf * ef / (2*np.pi)**6
    return pre * (wt @ t2) / C**4


def elwert(Z, pf):
    ni, nf = Z*ALPHA*E_I/P_I, Z*ALPHA*np.sqrt(1 + pf**2)/pf
    return nf/ni * (1 - np.exp(-2*np.pi*ni)) / (1 - np.exp(-2*np.pi*nf))


def momentum(T):
    return np.sqrt(T * (T + 2*C**2)) / C


Z = 71
inc = continuum(Z, T_IN, KI)
thr = threshold(Z, KF, R)
tip_parts = cross_section(inc, thr, T_IN)
tip = tip_parts.sum()
shifted = cross_section(inc, thr, T_IN, center=1.5).sum()
assert abs(shifted / tip - 1) < 1e-6
last_f = tip_parts[-2:].sum() / tip
last_i = tip_parts[:, -2:].sum() / tip
assert last_f < 2e-3 and last_i < 2e-3

print("INPUT: bare point nucleus with the charge of Lu, Z =", Z)
print(f"incident kinetic energy = {T_IN*KEV:.1f} keV")
print(f"incident momentum = {P_IN:.3f} a.u.")
print(f"photon wave number at tip = {T_IN/C:.3f} a.u.")
print(f"incident eta = Z/v = {Z*ALPHA*E_I/P_I:.4f}")
print(f"gamma for |kappa|=1 = {np.sqrt(1-(Z/C)**2):.5f}")

print("RECOMBINATION: n, binding of ns (keV), sigma_n (barn), density (barn/keV)")
rr, dev, e_ns = {}, {}, {}
near = R < 0.1
for n in (1, 2, 4, 8, 12, 24):
    idx, P, Q, T, rho = bound(Z, n)
    s = cross_section(inc, (P, Q), T_IN - T, idx).sum(1)
    rr[n], e_ns[n] = s @ rho, T[0]
    y = np.sqrt(rho[0]) * np.concatenate([P[0, near], Q[0, near]])
    y0 = np.concatenate([thr[0][0, near], thr[1][0, near]])
    y *= np.sign(y @ y0)
    dev[n] = np.linalg.norm(y - y0) / np.linalg.norm(y0)
    print(f"  {n:2d}  {-T[0]*KEV:9.4f}  {s.sum()*BARN:.5e}  {rr[n]*TO_BARN_KEV:.6f}")
assert dev[24] < 0.02 and 3.5 < dev[12] / dev[24] < 4.6
print(f"ns function vs threshold form, r<0.1 a.u.: n=12 {dev[12]:.3e}, n=24 {dev[24]:.3e}")
print(f"ratio of these deviations = {dev[12]/dev[24]:.3f}")

print(f"TIP dsigma/domega = {tip*TO_BARN_KEV:.6f} barn/keV = {tip:.5e} a.u.")
for i in range(5):
    print(f"  share of final kappa={KF[i]:+d}: {100*tip_parts[i].sum()/tip:.3f} %")
print(f"  share of |kappa_f|=7: {last_f:.1e}; of |kappa_i|=16: {last_i:.1e}")

print("BREMSSTRAHLUNG: final energy (keV), eta_f, Dirac, Born, Born*Elwert (barn/keV)")
br = {}
for e in (5.0, 1.0, 0.2):
    t = e / KEV
    pf = momentum(t) / C
    parts = cross_section(inc, continuum(Z, t, KF), T_IN - t)
    assert parts[-2:].sum() < 0.01 * parts.sum()
    br[e] = parts.sum()
    bo = Z**2 * born(pf)
    print(f"  {e:.1f}  {Z*ALPHA*np.sqrt(1+pf**2)/pf:.3f}  {br[e]*TO_BARN_KEV:.6f}"
          f"  {bo*TO_BARN_KEV:.6f}  {bo*elwert(Z, pf)*TO_BARN_KEV:.6f}")
eb, ea = e_ns[24], 0.2 / KEV
joined = (rr[24] * ea - br[0.2] * eb) / (ea - eb)
assert abs(joined / tip - 1) < 3e-4
print(f"tip interpolated from n=24 and 0.2 keV = {joined*TO_BARN_KEV:.6f} barn/keV")
print(f"relative difference from direct tip = {joined/tip-1:.1e}")

tiny = 1e-5
assert abs(born(2 * tiny) / born(tiny) - 2) < 1e-3
tip_el = Z**2 * born(tiny) * elwert(Z, tiny)
print(f"Born slope at tip = {Z**2*born(tiny)/(tiny*C)*TO_BARN_KEV:.6f} barn/keV per a.u. of p_f")
print(f"Born*Elwert at tip = {tip_el*TO_BARN_KEV:.6f} barn/keV")
print(f"Dirac tip / (Born*Elwert) = {tip/tip_el:.4f}")

print("SMALL CHARGE: Dirac / (Born*Elwert)")
ratio = {}
for z in (0.2, 0.4):
    inc_z = continuum(z, T_IN, KI)
    exact = cross_section(inc_z, threshold(z, KF, R), T_IN).sum()
    ratio[z] = exact / (z**2 * born(tiny) * elwert(z, tiny))
    print(f"  Z={z:.1f}, tip: {ratio[z]:.5f}")
    if z == 0.2:
        t = 1.0 / KEV
        pf = momentum(t) / C
        exact = cross_section(inc_z, continuum(z, t, KF), T_IN - t).sum()
        away = exact / (z**2 * born(pf) * elwert(z, pf))
        plain = exact / (z**2 * born(pf))
        print(f"  Z=0.2, final energy 1 keV: {away:.5f}; Dirac/Born: {plain:.5f}")
assert abs(ratio[0.2] - 1) < 0.01 and abs(away - 1) < 0.01
assert abs(2 * ratio[0.2] - ratio[0.4] - 1) < 2e-3
print(f"  tip ratio extrapolated to Z=0: {2*ratio[0.2]-ratio[0.4]:.5f}")

# Coulomb tail removed outside a radius: s-wave density near the nucleus
r_cut = 0.5
cut_edges = [e for e in INNER if e < r_cut - 1e-6] + [r_cut]
density = []
print(f"COULOMB FIELD CUT at {r_cut} a.u.: final energy (eV), s density / full-Coulomb tip")
for ev in (1.0, 0.1, 0.025):
    t = ev / 1000 / KEV
    p = momentum(t)
    P, Q, pe, qe = regular(Z, t, [-1], cut_edges)
    slope = pe[0] / r_cut + (t + 2*C**2) / C * qe[0]
    amp2 = (t + 2*C**2) / (np.pi * C**2 * p) / (pe[0]**2 + (slope / p)**2)
    density.append(amp2 * P[0, 5]**2 / thr[0][0, 5]**2)
    print(f"  {ev:.3f}  {density[-1]:.5e}")
assert abs(density[2] / density[1] - 0.5) < 0.02
print(f"  ratio of last two (momentum halved) = {density[2]/density[1]:.4f}")

print("success")
```

Running it gives:

```
INPUT: bare point nucleus with the charge of Lu, Z = 71
incident kinetic energy = 100.0 keV
incident momentum = 89.828 a.u.
photon wave number at tip = 26.817 a.u.
incident eta = Z/v = 0.9451
gamma for |kappa|=1 = 0.85531
RECOMBINATION: n, binding of ns (keV), sigma_n (barn), density (barn/keV)
   1    73.9350  5.56918e+01  0.405998
   2    18.8307  1.40494e+01  0.750438
   4     4.5529  2.05699e+00  0.898388
   8     1.1079  2.62286e-01  0.941822
  12     0.4873  7.74931e-02  0.950118
  24     0.1205  9.61276e-03  0.955112
ns function vs threshold form, r<0.1 a.u.: n=12 2.031e-02, n=24 4.993e-03
ratio of these deviations = 4.067
TIP dsigma/domega = 0.956772 barn/keV = 9.29730e-10 a.u.
  share of final kappa=-1: 48.001 %
  share of final kappa=+1: 19.405 %
  share of final kappa=-2: 24.390 %
  share of final kappa=+2: 3.508 %
  share of final kappa=-3: 3.978 %
  share of |kappa_f|=7: 2.3e-07; of |kappa_i|=16: 5.8e-09
BREMSSTRAHLUNG: final energy (keV), eta_f, Dirac, Born, Born*Elwert (barn/keV)
  5.0  3.731  1.030239  0.187886  0.739747
  1.0  8.294  0.970811  0.078776  0.689502
  0.2  18.524  0.959561  0.034787  0.680040
tip interpolated from n=24 and 0.2 keV = 0.956784 barn/keV
relative difference from direct tip = 1.3e-05
Born slope at tip = 0.009045 barn/keV per a.u. of p_f
Born*Elwert at tip = 0.677704 barn/keV
Dirac tip / (Born*Elwert) = 1.4118
SMALL CHARGE: Dirac / (Born*Elwert)
  Z=0.2, tip: 1.00038
  Z=0.2, final energy 1 keV: 1.00038; Dirac/Born: 1.06666
  Z=0.4, tip: 1.00079
  tip ratio extrapolated to Z=0: 0.99998
COULOMB FIELD CUT at 0.5 a.u.: final energy (eV), s density / full-Coulomb tip
  1.000  3.15638e-02
  0.100  9.97172e-03
  0.025  4.98546e-03
  ratio of last two (momentum halved) = 0.5000
success
```
